# Free-Carrier Absorption in a Hot Wafer and Its Pyrometry Error: verification in Python

```python
# Result under test: free-carrier absorption coefficient of a hot wafer,
#   alpha = N e^3 lambda^2 / (4 pi^2 eps0 c^3 n m^2 mu),
# N carrier density, lambda vacuum wavelength, n refractive index,
# m conductivity mass, mu = e tau/m drift mobility, tau relaxation time.
# Valid for omega*tau >> 1, photon energy well below kT, scattering that
# depends only weakly on energy, weak absorption and a small carrier-induced
# index change. The program also sizes quantum and band-structure effects.
# Example: n-type InP wafer, rough typical parameters. SI units inside.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import gamma

e, hbar, kB, c, eps0, m0 = sc.e, sc.hbar, sc.k, sc.c, sc.epsilon_0, sc.m_e
T, N, mass, mu = 850.0, 1e24, 0.08 * m0, 0.12
n_index, lam, thick, T_heater = 3.1, 5e-6, 350e-6, 900.0
eps_static, eps_high, E_phonon = 12.5, 9.6, 0.043 * e
E_gap, hole_mass = 1.1 * e, 0.6 * m0
L_offset, L_mass = 0.6 * e, 0.25 * m0
kT = kB * T
omega = 2 * np.pi * c / lam
tau = mass * mu / e
wt = omega * tau


def alpha_formula(dens, wav, m, mob):
    return dens * e**3 * wav**2 / (
        4 * np.pi**2 * eps0 * c**3 * n_index * m**2 * mob)


def driven_velocity(w_tau):
    """Complex steady amplitude of du/dt = cos(t) - u/w_tau."""
    start = 2 * np.pi * (int(np.ceil(30 * w_tau / (2 * np.pi))) + 1)
    times = start + 2 * np.pi * np.arange(256) / 256
    sol = solve_ivp(lambda t, u: np.cos(t) - u / w_tau,
                    (0, start + 2 * np.pi), [0.0], method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    return 2 * np.mean(sol.y[0] * np.exp(1j * times))


def alpha_numeric(dens, wav, m, mob):
    """Time-integrated current inserted in the full complex index."""
    w = 2 * np.pi * c / wav
    sigma = dens * e**2 / (m * w) * driven_velocity(w * m * mob / e)
    index = np.sqrt(n_index**2 + 1j * sigma / (eps0 * w))
    return 2 * w * index.imag / c


# --- Drude response, absorption law and its exponents
amp = driven_velocity(wt)
assert abs(amp - wt / (1 - 1j * wt)) < 1e-6
alpha = alpha_formula(N, lam, mass, mu)
alpha_full = alpha_numeric(N, lam, mass, mu)
plasma_term = N * e**2 / (eps0 * mass * omega**2)
index_shifted = np.sqrt(n_index**2 - plasma_term * wt**2 / (1 + wt**2))
predicted = alpha / (1 + wt**-2) * n_index / index_shifted
assert abs(alpha_full / predicted - 1) < 1e-4
assert abs(alpha_full / alpha - 1) < 0.05
f = 1.1
base = (N, lam, mass, mu)
exponents = []
for i in range(4):
    changed = list(base)
    changed[i] *= f
    exponents.append(np.log(alpha_numeric(*changed) / alpha_full) / np.log(f))
exp_fixed_tau = np.log(alpha_numeric(N, lam, mass * f, mu / f)
                       / alpha_full) / np.log(f)
# tolerance covers the small index shift and finite omega*tau
assert np.allclose(exponents, [1, 2, -2, -1], atol=0.06)
assert abs(exp_fixed_tau + 1) < 0.06

# --- wafer emittance and temperature reading, carrier index shift neglected
R = ((n_index - 1) / (n_index + 1))**2


def slab(absorption):
    t = np.exp(-absorption * thick)
    return ((1 - R) * (1 - t) / (1 - R * t),
            (1 - R)**2 * t / (1 - R**2 * t**2))


def slab_coherent(absorption):
    """Normal-incidence wave optics averaged over one fringe."""
    index = n_index + 1j * absorption * lam / (4 * np.pi)
    r = (1 - index) / (1 + index)
    d = thick + ((np.arange(64) + 0.5) / 64 - 0.5) * lam / (2 * n_index)
    phase = np.exp(2j * np.pi * index * d / lam)
    den = 1 - r**2 * phase**2
    refl = np.mean(abs(r * (1 - phase**2) / den)**2)
    trans = np.mean(abs((1 - r**2) * phase / den)**2)
    return 1 - refl - trans, trans


def radiance(temp):
    return 2 * sc.h * c**2 / lam**5 / np.expm1(sc.h * c / (lam * kB * temp))


def reading(signal):
    """Temperature shown when the emittance is set to 1-R."""
    b = signal / (1 - R)
    return sc.h * c / (lam * kB) / np.log1p(2 * sc.h * c**2 / (lam**5 * b))


for a_test in (0.2 * alpha, alpha):
    assert np.allclose(slab(a_test), slab_coherent(a_test), atol=3e-3)
emit, trans = slab(alpha)
T_read = reading(emit * radiance(T))
T_root = brentq(lambda x: (1 - R) * radiance(x) / (emit * radiance(T)) - 1,
                300, 1500)
assert abs(T_read - T_root) < 1e-6
T_read_heater = reading(emit * radiance(T) + trans * radiance(T_heater))

# --- microscopic scattering: energies in kT, wave numbers in k_thermal
x_photon, y_phonon = hbar * omega / kT, E_phonon / kT
k_thermal = np.sqrt(2 * mass * kT) / hbar
n_phonon = 1 / np.expm1(y_phonon)
polar = (e**2 * (E_phonon / hbar) * mass / (2 * np.pi * eps0 * hbar**2)
         * (1 / eps_high - 1 / eps_static) / k_thermal)
donor = (N * e**4 * mass / (np.pi * hbar**3 * (eps_static * eps0)**2)
         / k_thermal**3)
screen2 = e**2 * N / (eps_static * eps0 * kT) / k_thermal**2
nodes, weights = np.polynomial.legendre.leggauss(600)
u_node, u_weight = 3.5 * (nodes + 1), 3.5 * weights


def donor_kernel(e1, e2):
    """Angular mean of q^2/(q^2+screen2)^2."""
    k1, k2 = np.sqrt(e1), np.sqrt(e2)
    hi, lo = (k1 + k2)**2 + screen2, (k1 - k2)**2 + screen2
    return (np.log(hi / lo) + screen2 / hi - screen2 / lo) / (4 * k1 * k2)


def final_states(shift, kernel=None):
    """Thermal mean of final wave number times kernel at energy+shift."""
    start = max(0.0, -shift)
    e1, e2 = start + u_node**2, max(0.0, shift) + u_node**2
    g = 1.0 if kernel is None else kernel(e1, e2)
    return np.sum(u_weight * 2 * u_node * np.sqrt(e1 * e2)
                  * np.exp(-e1) * g) / gamma(1.5)


def optical_rates(x):
    """Golden-rule damping at photon energy x*kT: phonons, donors."""
    ph = sum(occ * (final_states(x + s * y_phonon)
                    - final_states(-x + s * y_phonon))
             for s, occ in ((1, n_phonon), (-1, n_phonon + 1)))
    im = final_states(x, donor_kernel) - final_states(-x, donor_kernel)
    return np.array([polar * ph, donor * im]) / (3 * x)


def boltzmann(with_polar, with_donor, w=0.0):
    """Means of momentum-loss rate and of (collision - i w)^(-1)."""
    p, q = np.polynomial.legendre.leggauss(32)
    p, q = (p + 1) / 2, q / 2
    rungs = int(45 / y_phonon)
    loss, response = 0.0, 0.0
    for pj, qj in zip(p, q):
        en = y_phonon * (pj**2 + np.arange(rungs))
        k = np.sqrt(en)
        a, b = k[:-1], k[1:]
        i0 = np.log((a + b) / (b - a)) / (2 * a * b)
        i1 = ((a**2 + b**2) * i0 - 1) / (2 * a * b)
        C = np.zeros((rungs, rungs))
        j = np.arange(rungs - 1)
        up, down = polar * n_phonon, polar * (n_phonon + 1)
        if with_polar:
            C[j, j] += up * b * i0
            C[j, j + 1] -= up * b**2 / a * i1
            C[j + 1, j + 1] += down * a * i0
            C[j + 1, j] -= down * a**2 / b * i1
        if with_donor:
            C += np.diag(donor * k * donor_kernel(en, en) / (2 * en))
        wgt = (2 * pj * qj * y_phonon * en**1.5 * np.exp(-en) / gamma(2.5))
        loss += wgt @ C.sum(axis=1)
        response += wgt @ np.linalg.solve(C - 1j * w * np.eye(rungs),
                                         np.ones(rungs))
    return loss, response


loss_polar = boltzmann(True, False)[0]
loss_donor = boltzmann(False, True)[0]
loss_all, tau_dc = boltzmann(True, True)
tau_dc = tau_dc.real
small = optical_rates(0.01)
# tolerance covers the finite photon energy 0.01 kT and quadrature
assert abs(small[0] / loss_polar - 1) < 3e-3
assert abs(small[1] / loss_donor - 1) < 3e-3
w_high = 100 * loss_all
ac = boltzmann(True, True, w_high)[1]
assert abs(ac.real * w_high**2 / loss_all - 1) < 0.01
assert loss_all * tau_dc >= 1
rate_polar, rate_donor = optical_rates(x_photon)
rate_opt = rate_polar + rate_donor
mu_model = e * tau_dc / mass
energy_factor = loss_all * tau_dc
photon_factor = rate_opt / loss_all
quantum_factor = rate_opt * tau_dc
alpha_quantum = N * e**2 * rate_opt / (mass * omega**2 * n_index * eps0 * c)
assert abs(alpha_quantum / (quantum_factor * alpha_formula(
    N, lam, mass, mu_model)) - 1) < 1e-10
h = 0.01
slope = np.log(optical_rates(x_photon * (1 + h)).sum()
               / optical_rates(x_photon * (1 - h)).sum()) \
    / np.log((1 + h) / (1 - h))
lambda_exponent = 2 - slope
emit_q, trans_q = slab(alpha_quantum)
T_read_q = reading(emit_q * radiance(T))
T_read_q_heater = reading(emit_q * radiance(T) + trans_q * radiance(T_heater))

# --- nonparabolic band E(1+aE) = hbar^2 k^2/(2m), energies in kT
a_np = (1 - mass / m0)**2 * kT / E_gap


def band(k):
    return (np.sqrt(1 + 4 * a_np * k**2) - 1) / (2 * a_np)


kk, kw = 5 * (nodes + 1), 5 * weights
pop = kw * kk**2 * np.exp(-band(kk))
pop /= pop.sum()
speed2 = 2 * kk**2 / (1 + 2 * a_np * band(kk))**2
inv_mass = np.sum(pop * speed2) / 3
dk = 1e-3
curv = ((band(kk + dk) - 2 * band(kk) + band(kk - dk)) / dk**2
        + (band(kk + dk) - band(kk - dk)) / (dk * kk))
assert abs(np.sum(pop * curv) / 6 / inv_mass - 1) < 1e-4

# --- statistics: degeneracy, upper valleys, thermal holes
Nc = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5
Nv = 2 * (hole_mass * kT / (2 * np.pi * hbar**2))**1.5


def fermi(j, eta):
    return quad(lambda z: z**j / (np.exp(z - eta) + 1), 0, 60)[0]


eta = brentq(lambda z: fermi(0.5, z) / gamma(1.5) - N / Nc, -10, 5)
energy_ratio = fermi(1.5, eta) / fermi(0.5, eta) / 1.5
L_ratio = 4 * (L_mass / mass)**1.5 * np.exp(-L_offset / kT)
hole_density = Nc * Nv * np.exp(-E_gap / kT) / N


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Wafer temperature", T, "K")
show("Electron density", N * 1e-6, "cm^-3")
show("Electron mass", mass / m0, "m0")
show("Mobility, input", mu * 1e4, "cm2/Vs")
show("Refractive index", n_index)
show("Wavelength", lam * 1e6, "um")
show("Wafer thickness", thick * 1e6, "um")
show("Angular frequency", omega, "rad/s")
show("Relaxation time", tau * 1e15, "fs")
show("omega*tau", wt)
show("Wavelength where omega*tau=1", 2 * np.pi * c * tau * 1e6, "um")
show("Absorption, formula", alpha / 100, "cm^-1")
show("Absorption, full Drude", alpha_full / 100, "cm^-1")
show("Index with carriers", index_shifted)
for name, value in zip(("density", "wavelength", "mass", "mobility"),
                       exponents):
    show("Numerical exponent of " + name, value, fmt=".3f")
show("Mass exponent at fixed tau", exp_fixed_tau, fmt=".3f")
show("Optical thickness alpha*d", alpha * thick)
show("Face reflectance", R)
show("Opaque emittance", 1 - R)
show("Wafer emittance, Drude", emit)
show("Wafer transmittance, Drude", trans)
show("Reading, cold background", T_read, "K", ".1f")
show("Susceptor temperature", T_heater, "K")
show("Reading with susceptor", T_read_heater, "K", ".1f")
show("Static dielectric constant", eps_static)
show("High-frequency dielectric constant", eps_high)
show("Phonon energy", E_phonon / e * 1e3, "meV")
show("Thermal energy kT", kT / e * 1e3, "meV")
show("Photon energy", hbar * omega / e * 1e3, "meV")
show("Photon energy / kT", x_photon)
show("Mobility, scattering model", mu_model * 1e4, "cm2/Vs")
show("Phonon damping at photon energy", rate_polar * 1e-12, "ps^-1")
show("Donor damping at photon energy", rate_donor * 1e-12, "ps^-1")
show("Energy-dependence factor", energy_factor)
show("Photon-energy factor", photon_factor)
show("Golden rule / Drude, same mobility", quantum_factor)
show("Absorption, golden rule", alpha_quantum / 100, "cm^-1")
show("Wavelength exponent, golden rule", lambda_exponent, fmt=".3f")
show("Wafer emittance, golden rule", emit_q)
show("Reading, golden rule, cold back", T_read_q, "K", ".1f")
show("Reading, golden rule, susceptor", T_read_q_heater, "K", ".1f")
show("Band gap, hot, input", E_gap / e, "eV")
show("Nonparabolic optical mass", mass / m0 / inv_mass, "m0")
show("Alpha factor from that mass, fixed mu", inv_mass**2)
show("Density / band density of states", N / Nc)
show("Mean energy / Boltzmann value", energy_ratio)
show("Upper-valley offset, input", L_offset / e, "eV")
show("Upper-valley mass, input", L_mass / m0, "m0")
show("Upper-valley / main-valley density, Boltzmann", L_ratio)
show("Hole mass, input", hole_mass / m0, "m0")
show("Thermal hole density, Boltzmann", hole_density * 1e-6, "cm^-3")
print("success")
```

Output:

```
Wafer temperature: 850 K
Electron density: 1e+18 cm^-3
Electron mass: 0.08 m0
Mobility, input: 1200 cm2/Vs
Refractive index: 3.1
Wavelength: 5 um
Wafer thickness: 350 um
Angular frequency: 3.767e+14 rad/s
Relaxation time: 54.58 fs
omega*tau: 20.56
Wavelength where omega*tau=1: 102.8 um
Absorption, formula: 55.26 cm^-1
Absorption, full Drude: 55.95 cm^-1
Index with carriers: 3.055
Numerical exponent of density: 1.016
Numerical exponent of wavelength: 2.028
Numerical exponent of mass: -2.010
Numerical exponent of mobility: -0.996
Mass exponent at fixed tau: -1.014
Optical thickness alpha*d: 1.934
Face reflectance: 0.2623
Opaque emittance: 0.7377
Wafer emittance, Drude: 0.6559
Wafer transmittance, Drude: 0.07877
Reading, cold background: 822.4 K
Susceptor temperature: 900 K
Reading with susceptor: 854.6 K
Static dielectric constant: 12.5
High-frequency dielectric constant: 9.6
Phonon energy: 43 meV
Thermal energy kT: 73.25 meV
Photon energy: 248 meV
Photon energy / kT: 3.385
Mobility, scattering model: 1355 cm2/Vs
Phonon damping at photon energy: 8.731 ps^-1
Donor damping at photon energy: 0.7849 ps^-1
Energy-dependence factor: 1.084
Photon-energy factor: 0.5409
Golden rule / Drude, same mobility: 0.5864
Absorption, golden rule: 28.7 cm^-1
Wavelength exponent, golden rule: 2.569
Wafer emittance, golden rule: 0.5172
Reading, golden rule, cold back: 771.4 K
Reading, golden rule, susceptor: 857.9 K
Band gap, hot, input: 1.1 eV
Nonparabolic optical mass: 0.1023 m0
Alpha factor from that mass, fixed mu: 0.6117
Density / band density of states: 0.3693
Mean energy / Boltzmann value: 1.065
Upper-valley offset, input: 0.6 eV
Upper-valley mass, input: 0.25 m0
Upper-valley / main-valley density, Boltzmann: 0.006121
Hole mass, input: 0.6 m0
Thermal hole density, Boltzmann: 4.527e+13 cm^-3
success
```
